## Does damping outside the contact matter?

**Student:** You give the threshold under a nanocontact as $S=G+$ 1.86 $D/R^2$. You call the damping weak, yet you keep $G$. Where did you drop it?

**Lecturer:** Outside the contact. Take a perpendicularly magnetised film with spin-wave amplitude $a\propto e^{-i\omega t}$, frequency $\omega_0+Dk^2$ and a uniform amplitude-damping rate $G$. The current adds a negative damping rate $S$ for $r<R$ only. For a circular mode define

$$w=\frac{(\omega-\omega_0)R^2}{D},\quad g=\frac{GR^2}{D},\quad p=\frac{(S-G)R^2}{D}.$$

At threshold $\omega$ is real. Inside, $a\propto J_0(\sqrt u\,r/R)$ with $u=w-ip$. Outside, $a\propto H_0^{(1)}(\sqrt v\,r/R)$ with $v=w+ig$. Continuity of $a$ and $\partial_r a$ at $R$ requires

$$F\equiv\frac{\sqrt u\,J_1(\sqrt u)}{J_0(\sqrt u)}=\frac{\sqrt v\,H_1^{(1)}(\sqrt v)}{H_0^{(1)}(\sqrt v)}.$$

Weak damping means setting $v=w$. The root is then $p_0=$ 1.86, $w_0=$ 1.43, so $kR=$ 1.19. The $G$ in the threshold comes from inside the contact.

**Student:** Then the threshold is too low. A wave that also loses energy outside must need more gain.

**Lecturer:** Let's differentiate. By the Bessel recurrences, each side of the matching condition has the derivative $\tfrac12(1+F^2/z)$ with respect to its own argument $z=u$ or $v$. Hence

$$dw-i\,dp=\rho\,(dw+i\,dg),\qquad \rho=\frac{1+F^2/v}{1+F^2/u}.$$

Evaluate $\rho$ at $g=0$. The real and imaginary parts give

$$\frac{dw}{dg}=-\frac{\operatorname{Im}\rho}{1-\operatorname{Re}\rho},\qquad
\frac{dp}{dg}=-\operatorname{Re}\rho+\frac{(\operatorname{Im}\rho)^2}{1-\operatorname{Re}\rho}.$$

**Student:** The first term of $dp/dg$ is negative?

**Lecturer:** Yes, −0.397. But the frequency can't stay fixed: $dw=0$ would require $dp=-\rho\,dg$, which isn't real because $\operatorname{Im}\rho\ne0$. The frequency shift contributes 0.401. The two terms nearly cancel, leaving $dp/dg=$ 0.00426. To first order in $g$,

$$S=G+p_0\frac{D}{R^2}+p_1G,\qquad p_1=\left.\frac{dp}{dg}\right|_{g=0}.$$

**Student:** At a large contact $g$ isn't small. Why trust a slope?

**Lecturer:** Compare it with the full root. For a model of a thin CoFe film, I assume $D=$ 4000 nm²/ns and $G=$ 0.3 ns⁻¹. Both changes below are relative to the uncorrected threshold.

| $R$ (nm) | $g$ | Uncorrected $S$ (ns⁻¹) | First correction (%) | Full change (%) |
|---:|---:|---:|---:|---:|
| 20 | 0.0300 | 18.9 | 0.00676 | 0.00319 |
| 50 | 0.188 | 3.28 | 0.0390 | −0.0740 |
| 100 | 0.750 | 1.05 | 0.122 | −0.858 |

**Student:** At 100 nm the full change has the opposite sign!

**Lecturer:** The slope is so small that higher orders in $g$ outweigh it there. Even so, the full change stays below one percent of the threshold at all three radii.

**Student:** So outside damping changes nothing?

**Lecturer:** It changes the frequency. The first correction to $\omega-\omega_0$ is 0.815 $G$. At 100 nm that raises the offset $\omega-\omega_0$ by 42.8 %; the full root gives 33.6 %. In this model, dropping the outside damping barely moves the threshold, but it misplaces the frequency of the radiated wave.